# Hydrogen in weak crossed fields: Pauli's spectrum from two precessing angular momenta: test program

```python
"""
Hydrogen shell n in weak uniform fields B and F of any relative direction.
Result under test (spinless electron, charge -e, fixed nucleus, first order):
    shift = hbar*(|w1|*m1 + |w2|*m2),   m1, m2 = -(n-1)/2 ... (n-1)/2
    w1 = e*B/(2m) - 3*n*e*a0*F/(2*hbar),  w2 = e*B/(2m) + 3*n*e*a0*F/(2*hbar)
L: orbital angular momentum.  A: Runge-Lenz vector, towards the pericentre.
K = n*hbar*A/kappa with kappa = e^2/(4 pi eps0).  J1 = (L+K)/2, J2 = (L-K)/2.
J1 precesses about w1 and J2 about w2.  Matrices below are in atomic units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc, linalg, special
from sympy import QQ
from sympy.polys.rings import ring

# ---------------------------------------------------------------------------
# Exact operator identities.  Operators act on g*exp(a*X+b*Y+c*Z); u is 1/r.
# An identity true for all a, b, c is true as an operator identity (r > 0).
# Unequal numbers for hbar, mass and kappa expose any misplaced constant.
# ---------------------------------------------------------------------------
algebra, X, Y, Z, u, a, b, c, i = ring("X,Y,Z,u,a,b,c,i", QQ)
HB, MASS, KAPPA = 2, 3, 5
pos, wave = (X, Y, Z), (a, b, c)
r_squared = X**2 + Y**2 + Z**2
relations = [u**2 * r_squared - 1, i**2 + 1]
one = algebra.one


def vanishes(expression):
    return expression.rem(relations) == 0


def mom(j, g):
    slope_g = g.diff(pos[j]) - pos[j] * u**3 * g.diff(u) + wave[j] * g
    return i * slope_g * (-HB)


def ham(g):
    kinetic = sum(mom(j, mom(j, g)) for j in range(3)) * QQ(1, 2 * MASS)
    return kinetic - u * g * KAPPA


def ang(j, g):
    s, t = (j + 1) % 3, (j + 2) % 3
    return pos[s] * mom(t, g) - pos[t] * mom(s, g)


def lenz(j, g):
    s, t = (j + 1) % 3, (j + 2) % 3
    p_cross_l = mom(s, ang(t, g)) - mom(t, ang(s, g))
    l_cross_p = ang(s, mom(t, g)) - ang(t, mom(s, g))
    return (p_cross_l - l_cross_p) * QQ(1, 2 * MASS) - u * pos[j] * g * KAPPA


def generator(j, g):
    """Hermitian ordering of 2 r^2 p - r (r.p)."""
    first = r_squared * mom(j, g) + mom(j, r_squared * g)
    second = sum(pos[j] * pos[q] * mom(q, g) + mom(q, pos[q] * pos[j] * g)
                 for q in range(3)) * QQ(1, 2)
    return first - second


for j in range(3):
    rate = i * (ham(generator(j, one)) - generator(j, ham(one)))
    target = (ham(pos[j] * one) + pos[j] * ham(one)) * 2 - lenz(j, one) * 3
    assert vanishes(rate - target * HB)
assert vanishes(ham(lenz(2, one)) - lenz(2, ham(one)))
assert vanishes(sum(ang(j, lenz(j, one)) for j in range(3)))
assert vanishes(ang(0, lenz(1, one)) - lenz(1, ang(0, one))
                - i * lenz(2, one) * HB)
assert vanishes(lenz(0, lenz(1, one)) - lenz(1, lenz(0, one))
                + i * ham(ang(2, one)) * QQ(2 * HB, MASS))
l_squared = sum(ang(j, ang(j, one)) for j in range(3))
assert vanishes(sum(lenz(j, lenz(j, one)) for j in range(3)) - one * KAPPA**2
                - ham(l_squared + one * HB**2) * QQ(2, MASS))

# ---------------------------------------------------------------------------
# Orthonormal basis x^l L_q^(2l+2)(x) exp(-x/2) Y_lm with x = 2r/n.
# It holds shell n exactly, and also the first-order correction that the
# electric field makes to the states of the shell.
# ---------------------------------------------------------------------------
n = 10
top = n + 2
basis = [(l, m, q) for l in range(top + 1) for m in range(-l, l + 1)
         for q in range(top - l + 1)]
l_of, m_of, q_of = np.array(basis).T
lm = l_of**2 + l_of + m_of

x, wx = special.roots_laguerre(40)
r = n * x / 2
w_r = wx * (n / 2) * r**2


def radial_pair(l, q):
    norm = np.sqrt((2 / n)**3 * np.exp(special.gammaln(q + 1)
                                       - special.gammaln(q + 2 * l + 3)))
    lag = special.eval_genlaguerre(q, 2 * l + 2, x)
    dlag = -special.eval_genlaguerre(q - 1, 2 * l + 3, x) if q > 0 else 0 * x
    value = norm * x**l * lag
    return value, (2 / n) * (l * value / x + norm * x**l * dlag - value / 2)


table = {(l, q): radial_pair(l, q) for l in range(top + 1)
         for q in range(top - l + 1)}
value = np.array([table[l, q][0] for l, m, q in basis])
slope = np.array([table[l, q][1] for l, m, q in basis])


def radial(f):
    return (value * (w_r * f)) @ value.T


kinetic = 0.5 * ((slope * w_r) @ slope.T
                 + (l_of * (l_of + 1))[:, None] * radial(1 / r**2))
H0 = np.where(lm[:, None] == lm, kinetic - radial(1 / r), 0.0)

mu, w_mu = np.polynomial.legendre.leggauss(20)
n_phi = 40
cosine = np.repeat(mu, n_phi)
azimuth = np.tile(2 * np.pi * np.arange(n_phi) / n_phi, len(mu))
area = np.repeat(w_mu, n_phi) * 2 * np.pi / n_phi
sine = np.sqrt(1 - cosine**2)
direction = np.array([sine * np.cos(azimuth), sine * np.sin(azimuth), cosine])


def harmonic(l, m):
    k = abs(m)
    norm = np.sqrt((2 * l + 1) / (4 * np.pi) * np.exp(
        special.gammaln(l - k + 1) - special.gammaln(l + k + 1)))
    y = norm * special.lpmv(k, l, cosine) * np.exp(1j * k * azimuth)
    return y if m >= 0 else (-1)**k * y.conj()


harm = np.array([harmonic(l, m) for l in range(top + 1)
                 for m in range(-l, l + 1)])


def operator(angular_function, power):
    angular = (harm.conj() * (area * angular_function)) @ harm.T
    return angular[lm[:, None], lm] * radial(r**power)


raising = np.zeros((len(harm), len(harm)))
for l in range(top + 1):
    for m in range(-l, l):
        s = l * l + l + m
        raising[s + 1, s] = np.sqrt(l * (l + 1) - m * (m + 1))
lowering = raising.T
small_L = [(raising + lowering) / 2, (raising - lowering) / 2j,
           (raising @ lowering - lowering @ raising) / 2]
L_full = [M[lm[:, None], lm] * (q_of[:, None] == q_of) for M in small_L]
r_full = [operator(direction[j], 1) for j in range(3)]

# Shell n by diagonalization of the field-free Hamiltonian
below = sum(k * k for k in range(1, n))
window = [below, below + n * n - 1]
E_shell, U = linalg.eigh(H0, subset_by_index=window)
assert np.allclose(E_shell, -0.5 / n**2, rtol=0, atol=1e-10)
L = [U.T @ M @ U for M in L_full]
R = [U.T @ M @ U for M in r_full]

# Position matrix, rescaled, must close the algebra of two angular momenta
K = [-2 / (3 * n) * M for M in R]
J1 = [(L[j] + K[j]) / 2 for j in range(3)]
J2 = [(L[j] - K[j]) / 2 for j in range(3)]
spin_j = (n - 1) / 2
for J in (J1, J2):
    for s in range(3):
        p_, q_ = J[s], J[(s + 1) % 3]
        assert np.allclose(p_ @ q_ - q_ @ p_, 1j * J[(s + 2) % 3], atol=1e-7)
    assert np.allclose(sum(M @ M for M in J),
                       spin_j * (spin_j + 1) * np.eye(n * n), atol=1e-7)
assert all(np.allclose(p_ @ q_, q_ @ p_, atol=1e-7) for p_ in J1 for q_ in J2)

# ---------------------------------------------------------------------------
# Fields in SI units
# ---------------------------------------------------------------------------
e, hbar, h, m_e = sc.e, sc.hbar, sc.h, sc.m_e
a0 = sc.physical_constants["Bohr radius"][0]
Eh = sc.physical_constants["Hartree energy"][0]
B_unit, F_unit = hbar / (e * a0**2), Eh / (e * a0)
to_GHz = Eh / h / 1e9
m_values = np.arange(n) - spin_j


def axes(B, F):
    magnetic, electric = e * B / (2 * m_e), 3 * n * e * a0 * F / (2 * hbar)
    return magnetic - electric, magnetic + electric


def formula_grid(B, F):
    f1, f2 = [np.linalg.norm(w) / (2 * np.pi * 1e9) for w in axes(B, F)]
    return f1 * m_values[:, None] + f2 * m_values[None, :]


def linear_part(B, F, Lmat, Rmat):
    return sum(B[j] / B_unit * Lmat[j] / 2 + F[j] / F_unit * Rmat[j]
               for j in range(3))


def shell_levels(B, F):
    return np.linalg.eigvalsh(linear_part(B, F, L, R)) * to_GHz


def count_levels(levels):
    return 1 + int(np.sum(np.diff(np.sort(levels)) > 1e-3))


B_size, F_size, angle = 0.5, 2.0e4, 60.0
B = np.array([0.0, 0.0, B_size])
F = F_size * np.array([np.sin(np.radians(angle)), 0.0,
                       np.cos(np.radians(angle))])
F_perp = np.array([F_size, 0.0, 0.0])
F_zero = np.array([0.0, 0.0, hbar * B_size / (3 * n * m_e * a0)])
rng = np.random.default_rng(4)
cases = [(B, F), (B, F_perp), (B, F_zero), (B, 0 * F), (0 * B, F)]
cases += [(0.3 * rng.normal(size=3), 2e4 * rng.normal(size=3))
          for _ in range(3)]
worst = 0.0
for B_case, F_case in cases:
    gap = shell_levels(B_case, F_case) - np.sort(
        formula_grid(B_case, F_case).ravel())
    worst = max(worst, np.max(np.abs(gap)))
assert worst < 1e-5
n_general = count_levels(shell_levels(B, F))
n_perp = count_levels(shell_levels(B, F_perp))
n_zero = count_levels(shell_levels(B, F_zero))
assert (n_general, n_perp, n_zero) == (n * n, 2 * n - 1, n)

# Precession: quantum evolution against rotation of a vector about each axis
time = 100e-12
ev, vec = np.linalg.eigh(linear_part(B, F, L, R))
start = np.linalg.eigh(J1[0] + J2[1])[1][:, -1]
later = vec @ (np.exp(-1j * ev * time * Eh / hbar) * (vec.conj().T @ start))


def mean(J, state):
    return np.array([np.vdot(state, M @ state).real for M in J])


def rotate(v, w, t):
    size = np.linalg.norm(w)
    k, turn = w / size, size * t
    return (v * np.cos(turn) + np.cross(k, v) * np.sin(turn)
            + k * np.dot(k, v) * (1 - np.cos(turn)))


w1, w2 = axes(B, F)
for J, w in ((J1, w1), (J2, w2)):
    assert np.allclose(mean(J, later), rotate(mean(J, start), w, time),
                       atol=1e-5)


# Whole Hamiltonian: other shells and the diamagnetic term included
def diamagnetic(B):
    b_au = B / B_unit
    return operator((b_au @ b_au - (b_au @ direction)**2) / 8, 2)


def full_levels(B, F):
    H = H0 + linear_part(B, F, L_full, r_full) + diamagnetic(B)
    E = linalg.eigh(H, eigvals_only=True, subset_by_index=window)
    return (E + 0.5 / n**2) * to_GHz


grid = formula_grid(B, F).ravel()
order = np.argsort(grid)
full = full_levels(B, F)
dev = np.max(np.abs(full - grid[order]))
dev_half = np.max(np.abs(full_levels(B / 2, F / 2) - grid[order] / 2))
assert abs(dev / dev_half - 4) < 0.2      # departure is second order in the fields
smallest_gap = np.min(np.diff(grid[order]))
assert smallest_gap > 2 * dev             # levels can be matched by rank
dia = np.linalg.eigvalsh(U.T @ diamagnetic(B) @ U) * to_GHz * 1e3

# Field-free fine structure of the shell from the Dirac energies
mp.mp.dps = 40
alpha = mp.mpf(sc.fine_structure)


def dirac(k):
    return 1 / mp.sqrt(1 + (alpha / (n - k + mp.sqrt(k * k - alpha**2)))**2)


fine = float((dirac(n) - dirac(1)) * m_e * sc.c**2 / h / 1e6)

f1, f2 = [np.linalg.norm(w) / (2 * np.pi * 1e9) for w in (w1, w2)]
print(f"principal quantum number n = {n}, j = {spin_j}")
print(f"magnetic field = {B_size} T along z")
print(f"electric field = {F_size:.0f} V/m at {angle:.0f} deg to B, xz plane")
print(f"B in atomic units = {B_size / B_unit:.4e}")
print(f"F in atomic units = {F_size / F_unit:.4e}")
print(f"n^4 B (atomic units) = {n**4 * B_size / B_unit:.4f}")
print(f"n^5 F (atomic units) = {n**5 * F_size / F_unit:.5f}")
print(f"eB/(2m)/(2 pi) = {e * B_size / (4 * np.pi * m_e) / 1e9:.4f} GHz")
print(f"3n e a0 F/(2 hbar)/(2 pi) = {1.5 * n * e * a0 * F_size / h / 1e9:.4f}"
      " GHz")
for name, w, f in (("1", w1, f1), ("2", w2, f2)):
    parts = w / (2 * np.pi * 1e9)
    print(f"w{name}/(2 pi): x = {parts[0]:.4f}, z = {parts[2]:.4f} GHz")
    tilt = np.degrees(np.arctan2(parts[0], parts[2]))
    print(f"|w{name}|/(2 pi) = {f:.4f} GHz, period = {1e3 / f:.2f} ps")
    print(f"angle of w{name} from B towards +x = {tilt:.2f} deg")
print("levels: m1, m2, first order (GHz), whole Hamiltonian (GHz)")
for s, t in ((9, 9), (9, 8), (8, 9), (5, 5), (5, 4), (4, 5), (0, 0)):
    rank = int(np.where(order == s * n + t)[0][0])
    print(f"  {m_values[s]:+.1f} {m_values[t]:+.1f} {grid[order][rank]:+.4f}"
          f" {full[rank]:+.4f}")
print(f"highest level, first order = {grid.max() * h * 1e9 / e * 1e6:.3f}"
      " micro-eV")
print(f"smallest first-order gap = {smallest_gap:.4f} GHz")
print(f"largest departure from first order = {dev * 1e3:.2f} MHz")
print(f"same with both fields halved = {dev_half * 1e3:.2f} MHz")
print(f"ratio of the departures = {dev / dev_half:.3f}")
print(f"diamagnetic shifts in shell = {dia.min():.2f} to {dia.max():.2f} MHz")
print(f"field-free fine-structure spread = {fine:.1f} MHz")
print(f"largest formula error, {len(cases)} field pairs = {worst:.1e} GHz")
print(f"distinct levels, 60 deg = {n_general}")
print(f"distinct levels, perpendicular fields = {n_perp}")
print(f"parallel F that makes w1 vanish = {F_zero[2]:.1f} V/m")
print(f"distinct levels at that F = {n_zero}")
for name, J in (("J1", J1), ("J2", J2)):
    for label, state in (("0 ps", start), (f"{time * 1e12:.0f} ps", later)):
        v = mean(J, state) + 0.0
        v[np.abs(v) < 5e-5] = 0.0
        print(f"<{name}>/hbar at {label} = ({v[0]:.4f}, {v[1]:.4f},"
              f" {v[2]:.4f})")
print("all assertions hold")
```

Running it gives:

```
principal quantum number n = 10, j = 4.5
magnetic field = 0.5 T along z
electric field = 20000 V/m at 60 deg to B, xz plane
B in atomic units = 2.1272e-06
F in atomic units = 3.8894e-08
n^4 B (atomic units) = 0.0213
n^5 F (atomic units) = 0.00389
eB/(2m)/(2 pi) = 6.9981 GHz
3n e a0 F/(2 hbar)/(2 pi) = 3.8386 GHz
w1/(2 pi): x = -3.3244, z = 5.0788 GHz
|w1|/(2 pi) = 6.0701 GHz, period = 164.74 ps
angle of w1 from B towards +x = -33.21 deg
w2/(2 pi): x = 3.3244, z = 8.9174 GHz
|w2|/(2 pi) = 9.5169 GHz, period = 105.08 ps
angle of w2 from B towards +x = 20.45 deg
levels: m1, m2, first order (GHz), whole Hamiltonian (GHz)
  +4.5 +4.5 +70.1415 +70.1771
  +4.5 +3.5 +60.6245 +60.6617
  +3.5 +4.5 +64.0714 +64.1076
  +0.5 +0.5 +7.7935 +7.8361
  +0.5 -0.5 -1.7234 -1.6811
  -0.5 +0.5 +1.7234 +1.7657
  -4.5 -4.5 -70.1415 -70.1058
highest level, first order = 290.082 micro-eV
smallest first-order gap = 0.8237 GHz
largest departure from first order = 42.64 MHz
same with both fields halved = 10.66 MHz
ratio of the departures = 4.000
diamagnetic shifts in shell = 7.88 to 85.32 MHz
field-free fine-structure spread = 157.7 MHz
largest formula error, 8 field pairs = 2.8e-11 GHz
distinct levels, 60 deg = 100
distinct levels, perpendicular fields = 19
parallel F that makes w1 vanish = 36461.5 V/m
distinct levels at that F = 10
<J1>/hbar at 0 ps = (4.5000, 0.0000, 0.0000)
<J1>/hbar at 100 ps = (-1.1150, -2.3450, -3.6753)
<J2>/hbar at 0 ps = (0.0000, 4.5000, 0.0000)
<J2>/hbar at 100 ps = (1.2602, 4.2943, -0.4698)
all assertions hold
```
